# Mass-Disorder Scattering of Phonons and the Divergent Conductivity

## A string with unequal beads

Take a stretched string with beads of mean mass $m$ at spacing $a$, and let the wavelength be much longer than $a$. The string then has line density $\mu=m/a$, sound speed $v$ and tension $\mu v^2$. Suppose that one bead carries an extra mass $\delta m$ at $x=0$. A wave $e^{i(kx-\omega t)}$ from the left, with $k=\omega/v$, gives a reflected wave of amplitude $r$ and a transmitted wave of amplitude $s$. Continuity requires $1+r=s$. The jump in the string's slope accelerates the extra mass:

$$\mu v^2\,ik\,[s-(1-r)]=-\omega^2\delta m\,s .$$

The bracket equals $2r$, so

$$r=i\beta s,\qquad s=\frac{1}{1-i\beta},\qquad \beta=\frac{\omega a\,\delta m}{2mv}. \tag{1}$$

For small $\beta$ the reflected fraction of the energy is $|r|^2\simeq\beta^2$.

Now let every bead have a random $\delta m$ of zero mean and relative variance $g=\langle(\delta m/m)^2\rangle$, and neglect interference between reflections from different beads. A wave passes $v/a$ beads per unit time, and each reflection reverses its current. The current therefore relaxes at the rate

$$\frac1\tau=2\,\frac va\,\langle\beta^2\rangle=\frac{g a\,\omega^2}{2v}. \tag{2}$$

The average wave decays at the same rate. Since $\langle s\rangle\simeq1-\langle\beta^2\rangle$, its energy falls by the fraction $2\langle\beta^2\rangle$ per bead. Half of this loss is reflection. The other half is the loss of a definite phase in the forward wave.

In one dimension the density of modes is constant in frequency, and the classical heat capacity per mode is $k_B$. If interference is still neglected, the conductivity integral contains $\int d\omega\,\tau\propto\int d\omega/\omega^2$, which diverges at low frequency. For a long string this is only a kinetic estimate: interference between the reflections localizes the waves, and the transmitted energy typically falls exponentially with length. In three dimensions the scattering is weaker at long wavelength, but there are also fewer long waves. The two changes will be seen to compensate.

## The perturbation in a crystal

Consider a harmonic crystal of $N$ cells, each of volume $V_0$. Atom $b$ of cell $l$ has mass $m_{lb}$, with mean $m_b$ on its sublattice. The force constants $\Phi$ are those of a perfect crystal, and masses on different sites are uncorrelated. Define

$$\varepsilon_{lb}=1-\frac{m_{lb}}{m_b},\qquad \langle\varepsilon_{lb}\rangle=0,\qquad
\langle\varepsilon_{lb}\varepsilon_{l'b'}\rangle=g_b\,\delta_{ll'}\delta_{bb'} . \tag{3}$$

If species $i$ has concentration $c_i$ and mass $m_i$ on sublattice $b$, then $g_b=\sum_i c_i(1-m_i/m_b)^2$.

At frequency $\omega$ the displacements obey $m_{lb}\omega^2u=\Phi u$. Put $w=\sqrt{m_b}\,u$ and divide by $\sqrt{m_b}$. With $D$ the mass-weighted force matrix of the mean crystal, $\omega^2(1-\varepsilon)w=Dw$, or

$$(\omega^2-D)\,w=\omega^2\varepsilon\,w . \tag{4}$$

Disorder is thus a local perturbation $V=\omega^2\varepsilon$ that vanishes at zero frequency: a uniform translation does not strain the springs, whatever the masses.

The modes of $D$ are labelled $\lambda=(\mathbf q,j)$. They have components $N^{-1/2}\mathbf e_b(\lambda)e^{i\mathbf q\cdot\mathbf r_{lb}}$, with $\sum_b|\mathbf e_b|^2=1$.

## Tamura's rate

Let $G_0=(z^2-D)^{-1}$ with $z=\omega+i0$. The disordered Green function satisfies $G=G_0+G_0VG$. Iterating twice and averaging removes the linear term, since $\langle V\rangle=0$:

$$\langle G\rangle\simeq G_0+G_0\,\Sigma\,G_0,\qquad \Sigma=\langle VG_0V\rangle . \tag{5}$$

By (3), the two factors $V$ must sit on the same site. The self-energy is therefore a $3\times3$ block on each site,

$$\Sigma_b=g_b\,\omega^4\,\frac1N\sum_{\lambda'}\frac{\mathbf e_b(\lambda')\,\mathbf e_b^\dagger(\lambda')}{z^2-\omega_{\lambda'}^2}. \tag{6}$$

Its expectation value in mode $\lambda$ is

$$\Sigma_\lambda=\frac{\omega^4}{N}\sum_{\lambda'}\frac{\sum_b g_b|\mathbf e_b^*(\lambda')\cdot\mathbf e_b(\lambda)|^2}{z^2-\omega_{\lambda'}^2}. \tag{7}$$

The square is taken before the sum over $b$, because uncorrelated sublattices do not interfere.

Repeating the insertion of $\Sigma$ in (5) gives a geometric series, with sum $\langle G\rangle\simeq(z^2-D-\Sigma)^{-1}$. To lowest order its pole is at $z^2=\omega_\lambda^2+\Sigma_\lambda$, so $z\simeq\omega_\lambda+\Sigma_\lambda/2\omega_\lambda$. An amplitude $e^{-izt}$ decays as $\exp(\mathrm{Im}\Sigma_\lambda t/2\omega_\lambda)$, and its energy decays twice as fast:

$$\frac1{\tau_\lambda}=-\frac{\mathrm{Im}\,\Sigma_\lambda}{\omega_\lambda}. \tag{8}$$

For positive frequencies,

$$\mathrm{Im}\frac1{z^2-\omega'^2}=-\pi\delta(\omega^2-\omega'^2)=-\frac{\pi}{2\omega}\delta(\omega-\omega').$$

Of the four powers of $\omega$ in (7), one is cancelled by (8) and one by this delta function. The result is

$$\boxed{\frac1{\tau_\lambda}=\frac{\pi}{2N}\,\omega_\lambda^2\sum_{\lambda'}\delta(\omega_\lambda-\omega_{\lambda'})\sum_b g_b\,|\mathbf e_b^*(\lambda')\cdot\mathbf e_b(\lambda)|^2} \tag{9}$$

to lowest order in the mass variance. For the string, $N^{-1}\sum_{\lambda'}\delta=(a/2\pi)(2/v)=a/\pi v$ and the overlap is one, so (9) returns (2).

**Relaxation of the current.** Equation (9) counts energy leaving a mode. The heat current also depends on where that energy goes. Let $W_{\lambda\lambda'}$ be the summand of (9), including its prefactor, and let $\mathbf v_\lambda$ be the group velocity. The mean free displacement $\mathbf F_\lambda$ obeys

$$\frac{\mathbf F_\lambda}{\tau_\lambda}=\mathbf v_\lambda+\sum_{\lambda'}W_{\lambda\lambda'}\mathbf F_{\lambda'} . \tag{10}$$

If the cell is primitive and every site is an inversion centre, $D(\mathbf q)$ is real with phases taken at the atomic positions. Its eigenvectors can be chosen real and equal at $\pm\mathbf q'$, so $W$ is even in $\mathbf q'$. The trial solution $\mathbf F=\tau\mathbf v$ is odd, the last sum vanishes, and (9) is the transport rate. The same holds for long acoustic waves in any crystal, because their eigenvectors can be chosen real to leading order in $q$. For other crystals at short wavelength, the sum in (10) must be examined.

## A finite-time test of the overlaps

A simulation lasts a finite time, so the delta function must be replaced by what precedes it. Write the field as a sum of modes with slowly varying amplitudes $a_\lambda e^{-i\omega_\lambda t}$. The equation of motion is $\ddot w+Dw=\varepsilon\ddot w$. Keeping the first derivative of $a_{\lambda'}$ gives

$$\dot a_{\lambda'}=-i\frac{\omega_\lambda^2}{2\omega_{\lambda'}}\,\varepsilon_{\lambda'\lambda}\,a_\lambda\,e^{i(\omega_{\lambda'}-\omega_\lambda)t}. \tag{11}$$

The return step has $\lambda$ and $\lambda'$ exchanged, so the product of the two couplings is $-\omega_\lambda\omega_{\lambda'}|\varepsilon_{\lambda'\lambda}|^2/4$. With $\Delta=\omega_\lambda-\omega_{\lambda'}$, second order gives

$$-\frac{d}{dt}\ln|a_\lambda|^2=\sum_{\lambda'}\frac{\omega_\lambda\omega_{\lambda'}}2|\varepsilon_{\lambda'\lambda}|^2\,\frac{\sin\Delta t}{\Delta}. \tag{12}$$

At long times $\sin(\Delta t)/\Delta\to\pi\delta(\Delta)$. The average of $|\varepsilon_{\lambda'\lambda}|^2$ is $N^{-1}\sum_bg_b|\mathbf e_b^*(\lambda')\cdot\mathbf e_b(\lambda)|^2$, so (9) follows again. Between times $t_1$ and $t_2$, the mean rate contains the kernel $(\cos\Delta t_1-\cos\Delta t_2)/[\pi\Delta^2(t_2-t_1)]$ in place of $\delta(\Delta)$.

This was tested on a CsCl-type crystal of 4896 cells. In reduced units the mean masses are 1 and 2, the nearest-neighbour springs are 1 and the second-neighbour springs 0.3. Half the masses on each sublattice are raised and half lowered, by 8% on the light sublattice and 5% on the heavy one, so $g_A=0.0064$ and $g_B=0.0025$. Six plane waves were evolved in two disorder samples, and their decay was measured from $t_1=10$ to $t_2=30$.

The simulated rate divided by the overlap formula averages 1.024. The individual rates agree within about 11%; the largest deviations are at frequencies 1.83 and 1.86. The test does not separate the fluctuations due to a finite number of final states from terms of higher order in the disorder.

To see what the eigenvectors contribute, replace the overlap sum by $(g_A+g_B)/12$. This assumes equal motion on both sublattices and random polarizations. At frequency 1.828 the simulation gives 0.0497, the overlap formula 0.0456 and the replacement 0.0190. A correct density of modes does not make up for wrong eigenvectors.

## The Rayleigh limit

In a long acoustic wave all atoms of a cell move together. Normalization gives $\mathbf e_b\to\sqrt{m_b/M}\,\hat{\mathbf e}$, with $M=\sum_bm_b$ and $\hat{\mathbf e}$ a unit vector. Hence

$$\sum_bg_b|\mathbf e_b^*(\lambda')\cdot\mathbf e_b(\lambda)|^2\to\Gamma\,|\hat{\mathbf e}'\cdot\hat{\mathbf e}|^2,\qquad
\Gamma=\sum_b g_b\left(\frac{m_b}{M}\right)^2. \tag{13}$$

Let $v_j(\hat{\mathbf q})$ be the three phase speeds in direction $\hat{\mathbf q}$. The radial integral over $q$ gives

$$\frac1N\sum_{\lambda'}\delta(\omega-\omega_{\lambda'})(\cdots)\to\frac{V_0\,\omega^2}{8\pi^3}\sum_j\int\frac{d\Omega}{v_j^3}(\cdots). \tag{14}$$

In a cubic crystal the tensor $\sum_j\int d\Omega\,\hat e'_\alpha\hat e'_\beta/v_j^3$ must be a multiple of $\delta_{\alpha\beta}$, and its trace fixes the multiple. Define the mean speed $v$ by

$$\frac1{v^3}=\frac1{12\pi}\sum_j\int\frac{d\Omega}{v_j^3}. \tag{15}$$

The trace is $12\pi/v^3$, so the tensor is $(4\pi/v^3)\delta_{\alpha\beta}$. Substitution in (9) gives

$$\frac1\tau=\frac{\pi\omega^2}{2}\,\frac{V_0\omega^2}{8\pi^3}\,\Gamma\,\frac{4\pi}{v^3}=A\omega^4,\qquad
\boxed{A=\frac{V_0\Gamma}{4\pi v^3}} \tag{16}$$

This is the Klemens form of the Rayleigh law. Two powers of frequency come from the inertial perturbation and two from the density of final modes. The incoming direction and polarization have dropped out, even though the sound speeds may be anisotropic.

The result does not depend on how the cell is chosen. If one kind of site is described by a cell of two equivalent atoms, $\Gamma=2g(1/2)^2=g/2$ while $V_0=2V_{\rm atom}$, so $V_0\Gamma=V_{\rm atom}g$.

Evaluating (9) on constant-frequency surfaces of the test lattice gives an exponent of 4.004 between frequencies 0.04 and 0.08. At 0.04 the ratio to (16), with $v$ from the elastic constants, is 1.0009. At 0.6 it is 1.284: the waves are still acoustic, but dispersion has raised the density of final modes. The eigenvectors change too, with a much smaller effect on the rate.

## Why the conductivity diverges

For an isotropic model with three branches of speed $v$, the density of modes per volume is $3\omega^2/2\pi^2v^3$. The heat capacity of a mode is $k_Bc(\omega)$, where $c=(y/\sinh y)^2$ and $y=\hbar\omega/2k_BT$. One third of $v^2$ belongs to each Cartesian direction, so

$$\kappa=\int d\omega\,\frac{3\omega^2}{2\pi^2v^3}\,k_Bc\,\frac{v^2}{3}\,\tau
=\frac{k_B}{2\pi^2v}\int d\omega\,c\,\omega^2\tau . \tag{17}$$

At any $T>0$, $c\to1$ as $\omega\to0$. With $\tau=1/A\omega^4$ and a lower limit $\omega_{\min}$,

$$\kappa\simeq\frac{k_B}{2\pi^2vA}\int_{\omega_{\min}}\frac{d\omega}{\omega^2}\simeq\frac{k_B}{2\pi^2vA\,\omega_{\min}}\to\infty . \tag{18}$$

Cooling does not remove the divergence, because sufficiently long waves remain classical. Nor does stronger disorder, which only increases $A$. The anisotropic test lattice shows the same behaviour: its conductivity spectrum has exponent $-2.004$.

The compensation noted for the string is now explicit. In $d$ dimensions the density of modes varies as $\omega^{d-1}$ and the rate (9) as $\omega^{d+1}$, so their quotient is $\omega^{-2}$ for every $d$. This count compares kinetic estimates and leaves out the localization noted for the string.

Suppose that another resistive process adds a rate proportional to $\omega^p$ with $p<4$. It dominates at low frequency, where the integrand becomes $\omega^{2-p}$. The integral converges if $p<3$; at $p=3$ it still diverges logarithmically. Two cases are worked out here, with $c=1$ and an infinite upper limit.

**Boundaries.** Let a grain of size $L$ add the rate $v/L$, so $p=0$. Scaling $\omega=(v/LA)^{1/4}x$ gives

$$\int_0^\infty\frac{\omega^2d\omega}{v/L+A\omega^4}=\left(\frac Lv\right)^{1/4}A^{-3/4}\int_0^\infty\frac{x^2dx}{1+x^4}. \tag{19}$$

The substitution $x\to1/x$ turns the last integral into $\int_0^\infty dx/(1+x^4)$. Take half the sum of the two forms and put $s=x-1/x$, which gives $\tfrac12\int_{-\infty}^{\infty}ds/(s^2+2)=\pi/2\sqrt2$. Therefore

$$\kappa_L=\frac{k_B}{2\pi^2v}\,\frac{\pi}{2\sqrt2}\left(\frac Lv\right)^{1/4}A^{-3/4}. \tag{20}$$

Each finite grain has a finite conductivity, but the value grows without limit as $L^{1/4}$. The growth is slower than a cutoff at wavelength $L$ would suggest: that would put $\omega_{\min}\propto1/L$ in (18) and give $\kappa\propto L$.

**Anharmonicity.** Let resistive phonon collisions add $B\omega^2$ at fixed temperature. Then

$$\kappa_B=\frac{k_B}{2\pi^2v}\int_0^\infty\frac{d\omega}{B+A\omega^2}=\frac{k_B}{2\pi^2v}\,\frac{\pi}{2\sqrt{AB}}, \tag{21}$$

which is finite in an infinite crystal. The quadratic law is a model assumption here; the condition $p<3$ is what matters for convergence.

## A silicon-germanium alloy

Take silicon with 10% germanium at 300 K, with rough typical values $v=6.0$ km/s and lattice constant 0.545 nm. The mean mass is $0.9(28.1)+0.1(72.6)=32.55$ u. For two species the variance reduces to

$$g=0.1(0.9)\left(\frac{72.6-28.1}{32.55}\right)^2=0.168 .$$

The volume per atom is $(0.545)^3/8=0.0202$ nm³. From (16),

$$A=\frac{(2.023\times10^{-29})(0.1682)}{4\pi(6.0\times10^3)^3}=1.25\times10^{-42}\ \mathrm{s^3}.$$

At 1 THz the scattering rate is $1.95\times10^9$ s⁻¹ and the mean free path 3.1 µm.

With mass disorder alone, lower cutoffs of 0.1, 0.01 and 0.001 THz give $\kappa=146$, 1480 and 14800 W/(m K). These numbers describe the cutoff, not the alloy. With boundary scattering instead, grains of 10 µm, 1 mm and 16 mm give 20.4, 68.1 and 137.9 W/(m K). The last step raises $L$ by 16 and $\kappa$ by 2.02, close to the factor 2 from (20). The small excess arises because (20) includes frequencies above the acoustic cutoff of 10.84 THz and sets $c=1$. Both simplifications add a nearly constant amount to $\kappa$, and removing it from both values raises the ratio.

Now add an anharmonic rate with the rough coefficient $B=2.5\times10^{-17}$ s. It equals the disorder rate at $\sqrt{B/A}/2\pi=0.71$ THz. The infinite crystal then has $\kappa=31$ W/(m K), against 32.7 from (21), and 64% of the heat is carried below 1 THz. Adding 10 µm grains lowers $\kappa$ to 16.7 W/(m K). A weak process at low frequency therefore matters greatly in an alloy, because disorder has already suppressed the faster vibrations.

### What the estimate leaves out

Germanium is far heavier than the mean atom, with $\varepsilon=-1.23$, so second order in $\varepsilon$ needs examination. The next single-site term is $\langle V^3\rangle G^2$, where $G$ is the local Green function. Its imaginary part multiplies the rate by

$$1+2\omega^2\frac{\langle\varepsilon^3\rangle}{g}\,\mathrm{Re}\,G,\qquad \mathrm{Re}\,G\simeq-\frac3{\omega_D^2}. \tag{22}$$

The value of $\mathrm{Re}\,G$ is the low-frequency average of $-1/\omega'^2$ over a Debye spectrum $3\omega'^2/\omega_D^3$. Here $\langle\varepsilon^3\rangle/g=-1.09$. Counting all vibrations gives $\omega_D/2\pi=2^{1/3}(10.84)=13.7$ THz. At 1 THz the correction is $2(1.09)(3)/(13.7)^2=0.035$. The low transverse branches of real silicon make $|\mathrm{Re}\,G|$ larger than this Debye value, by a factor of roughly 1.5 to 2. Within the Debye model, summing repeated scattering from single sites gives a factor 1.036 at 1 THz, 1.38 at 3 THz and 2.2 at 5 THz. The lowest-order rate is thus sound where the divergence arises and poor in the upper acoustic range.

Dispersion acts in the same direction. For a branch $\omega=\omega_e\sin(qa/2)$, with $a$ now the period of that branch and $s=\omega/\omega_e$, the density of modes exceeds its linear value by $(\arcsin s/s)^2/\sqrt{1-s^2}$. With a rough transverse edge of 4.5 THz, this is 1.04 at 1 THz and 1.61 at 3 THz. Strain around germanium, with a rough coupling of 40 and size misfit of 0.04, adds $40(0.09)(0.04)^2=0.0058$ to $g$, or 3.4%. The quantum heat capacity lowers $\kappa$ by 0.9% and is already included in the value of 31 W/(m K).

Measured conductivities of such alloys near room temperature are roughly 10 W/(m K), so the model is high by about a factor of three. The neglected high-frequency scattering lowers its result, but 64% of the model's heat flows below 1 THz, where multiple scattering and dispersion each raise the scattering rate by less than about 10%. They are therefore unlikely to close the gap alone. The single speed and the rough $B$ are also uncertain. A speed of 6.0 km/s is close to the mean (15) for pure silicon; the heavier alloy has about 5.45 km/s. That raises $A$ by about a third but, since (21) scales as $v^{1/2}$, lowers $\kappa$ by only about 5%. Without disorder the same model gives $k_B\omega_{\max}/(2\pi^2vB)\approx320$ W/(m K), with $\omega_{\max}$ the acoustic cutoff and $c=1$. This is about twice the measured value for silicon, but it does not show that $B$ is too small. The integrand is flat in frequency, and the model carries all three branches at full speed up to 10.84 THz, whereas the transverse branches end near 4.5 THz. Ending two of the three branches there, with $B$ unchanged, already multiplies the value by $(2\cdot4.5+10.84)/(3\cdot10.84)\approx0.6$, giving about 190 W/(m K). Even a doubled $B$ would, by (21), lower the alloy's $\kappa$ only by about $\sqrt2$, to some 22 W/(m K). That is still about twice the measured value. If an alloy is heavily doped or finely grained, carriers or boundaries also scatter the long waves that mass disorder leaves almost free. The full numerical output follows.

## Table of computed values

```
Disordered lattice, reduced units: g_A = 0.0064, g_B = 0.0025, cells = 4896
freq | simulated rate | overlap formula | sublattice-blind formula
0.923 | 0.00316 | 0.00321 | 0.00395
0.992 | 0.00480 | 0.00488 | 0.00587
1.241 | 0.00885 | 0.00888 | 0.00906
1.828 | 0.04974 | 0.04556 | 0.01904
1.855 | 0.04392 | 0.03943 | 0.01874
2.109 | 0.05846 | 0.06007 | 0.03441
mean simulated/formula ratio = 1.024
rate exponent at long waves = 4.004
Tamura/Klemens rate at freq 0.04 = 1.0009, at 0.6 = 1.284
spread of rate over directions and branches at 0.04 = 1.7e-08
conductivity spectrum exponent = -2.004
relative returning current at 0.6 = 1.9e-14
SiGe model: Ge fraction = 0.10, T = 300 K, v = 6.0 km/s, a = 0.545 nm
atomic masses = 28.1 and 72.6 u, mean mass = 32.55 u
volume per atom = 0.02023 nm^3, g = 0.1682
Rayleigh coefficient A = 1.254e-42 s^3
acoustic cutoff frequency = 10.84 THz
rate at 1 THz = 1.954e+09 1/s, mean free path = 3.07 um
mass disorder only, cutoff 0.100 THz: kappa = 146.3 W/(m K)
mass disorder only, cutoff 0.010 THz: kappa = 1477.8 W/(m K)
mass disorder only, cutoff 0.001 THz: kappa = 14793.7 W/(m K)
1/w_min law at 0.001 THz = 14795.4 W/(m K)
disorder + boundary, L = 10 um: kappa = 20.41 W/(m K)
disorder + boundary, L = 1000 um: kappa = 68.13 W/(m K)
disorder + boundary, L = 16000 um: kappa = 137.94 W/(m K)
L^(1/4) law at L = 16000 um = 139.63 W/(m K)
anharmonic coefficient B = 2.50e-17 s
anharmonic and Rayleigh rates equal at 0.711 THz
disorder + anharmonic, infinite crystal: kappa = 31.05 W/(m K)
closed form without upper cutoff = 32.70 W/(m K)
all three, L = 10 um: kappa = 16.65 W/(m K)
share of heat below 1 THz, infinite crystal = 63.9 %
at 1 THz: multiple scattering x 1.036, dispersion x 1.043
at 3 THz: multiple scattering x 1.380, dispersion x 1.607
multiple scattering factor at 5 THz = 2.22
strain inputs: coupling = 40, size misfit = 0.04
strain scattering relative to mass scattering = 3.4 %
quantum heat capacity lowers kappa by 0.93 %
assumed transverse zone-edge frequency = 4.5 THz
```
